# Induced dipoles in polarisable-ion metal halides: solver, stability and damping

## What goes wrong without a stability test

Let a caesium ion and an iodide ion, described by charges and polarisable point dipoles, approach to 1.95 Å. With the parameters used below, a linear solver returns induced dipoles of −12.9 and −20.9 e Å. It reports no error and the equations are satisfied, yet both dipoles point against the field that is supposed to induce them. At 2.05 Å the same solver had given +9.0 and +15.1 e Å. Between these distances the energy has lost its minimum, and the solver has found a stationary point that is not a minimum.

Programs that combine a quantum region with polarisable surroundings, or that run polarisable-ion models, may offer a choice of how induced dipoles are solved and whether their interaction is damped. The analysis below shows what each choice can guarantee.

## The equations behind the setting

Ion $i$ has charge $q_i$, position $\mathbf r_i$ and a scalar polarisability volume $\alpha_i>0$. Charges are in e, lengths in Å, dipoles in e Å and fields in e/Å². Energies then come out in e²/Å, and 1 e²/Å is 14.3996 eV. The response is assumed linear, and each dipole sits at its ion's centre.

A charge $q$ produces the field $q\mathbf d/r^3$ at displacement $\mathbf d=r\mathbf n$ from it. A point dipole is the limit of charges $+Q$ and $-Q$ separated by $\boldsymbol\delta$, with $Q\boldsymbol\delta=\boldsymbol\mu$ fixed. Moving a source forward shortens $\mathbf d$, so the dipole field is

$$
-(\boldsymbol\mu\cdot\nabla)\frac{\mathbf d}{r^3}
=-\frac{\boldsymbol\mu}{r^3}+\frac{3\mathbf n(\mathbf n\cdot\boldsymbol\mu)}{r^3}
=T\boldsymbol\mu,\qquad T=\frac{3\mathbf n\mathbf n^{\mathsf T}-1}{r^3}.
$$

$T$ is symmetric and unchanged by $\mathbf n\to-\mathbf n$, so $T_{ij}=T_{ji}$.

Let $\mathbf E_i$ be the field at ion $i$ from the charges of the other ions. The induction energy is

$$
W=\sum_i\frac{\mu_i^2}{2\alpha_i}-\sum_i\boldsymbol\mu_i\cdot\mathbf E_i-\frac12\sum_{i\ne j}\boldsymbol\mu_i\cdot T_{ij}\boldsymbol\mu_j .
$$

The first term is the cost of polarising each ion; for a lone ion it gives $\boldsymbol\mu=\alpha\mathbf E$. The factor ½ in the last term corrects for counting each pair twice. On differentiation, $\boldsymbol\mu_i$ occurs twice in that double sum, which cancels the ½. Setting the derivative to zero gives

$$
\boldsymbol\mu_i=\alpha_i\Big(\mathbf E_i+\sum_{j\ne i}T_{ij}\boldsymbol\mu_j\Big).
$$

These equations locate a stationary point. To see whether it is a minimum, collect all components into vectors, let $\alpha$ be the diagonal matrix of polarisabilities, and put $\mu=\alpha^{1/2}x$:

$$
W=\tfrac12x^{\mathsf T}Mx-x^{\mathsf T}b,\qquad M=1-K,\quad K=\alpha^{1/2}T\alpha^{1/2},\quad b=\alpha^{1/2}E .
$$

The linear equations become $Mx=b$. At a solution $x_0$, $x_0^{\mathsf T}Mx_0=x_0^{\mathsf T}b$, hence $W=-\tfrac12x_0^{\mathsf T}b=-\tfrac12\sum_i\boldsymbol\mu_i\cdot\mathbf E_i$. For a displacement $y$ from the solution, the linear terms cancel and

$$
W(x_0+y)=W(x_0)+\tfrac12y^{\mathsf T}My .
$$

If every eigenvalue of $M$ is positive, the solution is the unique minimum. If one is negative, the energy falls without limit along its eigenvector. The lowest eigenvalue, called the margin $m$ here, is therefore the quantity to monitor. It should be found before the dipoles are solved for, because at $m=0$ the matrix cannot be inverted.

## The diatomic catastrophe

Place two ions on the $z$ axis at distance $r$. Then $T=\mathrm{diag}(-1,-1,2)/r^3$. With $h=\sqrt{\alpha_1\alpha_2}/r^3$, $K$ splits into one 2×2 block for each direction:

$$
K_z=\begin{pmatrix}0&2h\\2h&0\end{pmatrix},\qquad
K_x=K_y=\begin{pmatrix}0&-h\\-h&0\end{pmatrix}.
$$

Their eigenvalues are $\pm2h$ once and $\pm h$ twice. The largest is $2h$, so $m=1-2h$. As the ions approach, $m$ first vanishes when $2h=1$:

$$
\boxed{\alpha_1\alpha_2=\frac{r^6}{4}},\qquad r_c=(4\alpha_1\alpha_2)^{1/6}.
$$

The soft eigenvector is $x\propto(1,1)$, which means parallel dipoles along the bond in the ratio $\sqrt{\alpha_1}:\sqrt{\alpha_2}$. The transverse modes soften later, at $h=1$, where $r=(\alpha_1\alpha_2)^{1/6}=r_c/2^{1/3}$ and the dipoles are antiparallel.

Now put charge $+q$ on ion 1 at $z=0$ and $-q$ on ion 2 at $z=r$. The field at ion 1 is $(-q)(0-r)/r^3=+q/r^2$, and at ion 2 it is $(+q)(r)/r^3=+q/r^2$. Thus

$$
\mu_1=\alpha_1\Big(\frac q{r^2}+\frac{2\mu_2}{r^3}\Big),\qquad
\mu_2=\alpha_2\Big(\frac q{r^2}+\frac{2\mu_1}{r^3}\Big).
$$

Inserting the second equation into the first gives

$$
\mu_1\Big(1-\frac{4\alpha_1\alpha_2}{r^6}\Big)=\frac{\alpha_1q}{r^2}\Big(1+\frac{2\alpha_2}{r^3}\Big).
$$

With $g=4\alpha_1\alpha_2/r^6=(2h)^2$,

$$
\mu_1=\frac{\alpha_1q}{r^2}\,\frac{1+2\alpha_2/r^3}{1-g},\qquad
\mu_2=\frac{\alpha_2q}{r^2}\,\frac{1+2\alpha_1/r^3}{1-g}.
$$

For $r>r_c$ both dipoles point from cation to anion, against the dipole of the charges. Induction therefore reduces the total while the induced part is smaller than the charge dipole; close to $r_c$ the induced part becomes the larger and reverses the total.

At large $r$ the dipoles tend to $\alpha_iq/r^2$, the response of separate ions. If one polarisability tends to zero, so does $r_c$: mutual amplification needs two polarisable partners. For $r<r_c$ the denominator is negative and both dipoles reverse, which explains the opening example.

The pole also appears in the energy. Adding the two dipoles and multiplying by $-q/(2r^2)$ gives

$$
W=-\frac{q^2}{2r^4}\,\frac{\alpha_1+\alpha_2+4\alpha_1\alpha_2/r^3}{1-g}.
$$

This tends to $-\infty$ as $r$ falls towards $r_c$. A short-range repulsion that is finite at $r_c$ cannot offset it. In a simulation, the repulsion must keep ions from getting that close, or the dipole interaction must be damped.

## A caesium iodide molecule

Take $r=3.3$ Å, $\alpha_1=2.4$ Å³ for Cs⁺, $\alpha_2=6.5$ Å³ for I⁻, and charges ±1. The product of volumes is 15.6 Å⁶, far below $r^6/4=322.9$ Å⁶. Hence $g=0.0483$, $2h=\sqrt g=0.220$ and $m=0.780$. The charge field at each ion is $1/3.3^2=0.0918$ e/Å². With $r^3=35.94$ Å³,

$$
\mu_1=\frac{2.4(0.09183)(1+13/35.94)}{0.9517}=0.315\ \text{e Å},
$$

$$
\mu_2=\frac{6.5(0.09183)(1+4.8/35.94)}{0.9517}=0.711\ \text{e Å}.
$$

The induction energy is $-\tfrac12(0.0918)(0.315+0.711)$ e²/Å, or −0.68 eV. The net dipole is $3.3-1.026=2.274$ e Å, which is 10.9 D, against 15.9 D for the bare charges.

The onset is $r_c=(62.4)^{1/6}=1.99$ Å, or 0.199 nm. A separate test replaced each point dipole by charges of ±1000 e a small distance apart and summed the Coulomb energies directly. For dipoles in the soft-mode ratio, the polarisation energy changed sign at 1.9916 Å, in agreement with the formula. The transverse onset is at 1.58 Å.

| $r$ (Å) | margin $m$ | $\mu$(Cs⁺) (e Å) | $\mu$(I⁻) (e Å) |
|---|---|---|---|
| 3.30 | 0.780 | 0.315 | 0.711 |
| 2.60 | 0.551 | 0.774 | 1.534 |
| 2.20 | 0.258 | 2.45 | 4.33 |
| 2.05 | 0.083 | 9.00 | 15.1 |
| 1.95 | −0.065 | −12.9 | −20.9 |

The ratio of the dipoles moves from 0.44 at 3.30 Å to 0.60 at 2.05 Å, close to the soft-mode value $\sqrt{2.4/6.5}=0.61$. The response is then almost entirely the soft mode. Already at 2.20 Å the induced dipoles sum to 6.8 e Å, three times the charge dipole of 2.2 e Å. A positive margin shows that the model has a minimum; it does not show that the minimum is physically sensible.

## How large a margin to ask for

Suppose all polarisabilities are wrong by the same small fraction $\epsilon$, with geometry and charges fixed. Let $\lambda=1-m$ be the largest eigenvalue of $K$. The soft-mode part of the dipoles is proportional to $\alpha/(1-\lambda)$, and both $\alpha$ and $\lambda$ scale by $1+\epsilon$. To first order its relative change is

$$
\epsilon+\frac{\lambda\epsilon}{1-\lambda}=\frac{\epsilon}{1-\lambda}=\frac{\epsilon}{m}.
$$

A margin of 0.78 turns a 1% error into 1.3%; a margin of 0.083 turns it into 12% to first order, and into 13.5% for an actual increase of 1%, because the margin itself shrinks. If a small error in polarisability may at most roughly double in the soft mode, require $m\ge0.5$. Larger errors grow somewhat more: at $m=0.5$ an increase of 10% becomes 22%. The factor applies to the soft-mode part; a single ion's dipole can change by somewhat more or less, for example by 1.4% on Cs⁺ and 1.2% on I⁻ for a 1% error at 3.3 Å. This rule covers a common scaling error within the linear model, not errors of the model itself.

## Direct or iterative solution

Plain iteration inserts the current dipoles into the right-hand side of the linear equations and repeats. In the scaled variables the error obeys $e_{k+1}=Ke_k$. It vanishes from every starting point if and only if all eigenvalues of $K$ lie between −1 and 1. Stability requires only that none reaches +1. For a pair the eigenvalues come in opposite signs, so the two conditions coincide. In larger systems they can differ.

An equilateral triangle of identical ions with side $r$ shows this. Work in units of $\alpha/r^3$. For unit dipoles $\mathbf u_i,\mathbf u_j$, each neighbour contributes $3(\mathbf u_i\cdot\mathbf n)(\mathbf u_j\cdot\mathbf n)-\mathbf u_i\cdot\mathbf u_j$.

- Dipoles circulating around the triangle have $\mathbf u_i\cdot\mathbf u_j=-\tfrac12$ and equal projections of size ½ on the side. Each neighbour gives $\tfrac34+\tfrac12=\tfrac54$, so the eigenvalue is 2.5.
- Dipoles all pointing outward have projections of opposite sign and size $\sqrt3/2$. Each neighbour gives $-\tfrac94+\tfrac12=-\tfrac74$, so the eigenvalue is −3.5.
- Dipoles normal to the plane couple by −1, which gives −2, 1 and 1.

By symmetry the other four eigenvalues are two doubly degenerate values $a$ and $b$. The trace of $K$ is zero, so $2(a+b)=1$. The trace of $K^2$ is $6\times6=36$, because each of the six ordered pairs contributes $4+1+1$. Subtracting $6.25+12.25+4+1+1$ leaves $2(a^2+b^2)=11.5$. Hence $a+b=0.5$ and $ab=-2.75$, so the values are 1.93 and −1.43, neither of them extreme.

The triangle is therefore stable up to $\alpha/r^3=1/2.5=0.400$, but plain iteration is reliable only up to $1/3.5=0.286$. At 0.33 the margin is $1-0.825=0.175$, while the outward mode is multiplied by −1.155 at each step. In a test with equal charges on the three ions, starting from zero dipoles, the iteration diverged as this predicts.

Divergence of plain iteration is thus no proof of a catastrophe. The remedy is to take a fraction $\omega$ of each step, $x_{k+1}=x_k+\omega(b-Mx_k)$. An error along an eigenvector of $M$ with eigenvalue $m_k$ is multiplied by $1-\omega m_k$. If all $m_k$ are positive, the iteration converges for $0<\omega<2/m_{\max}$. For this triangle $m_{\max}=2.155$, so $\omega$ must be below 0.93. If some $m_k$ is negative, its factor exceeds 1 for every positive $\omega$, and mixing cannot cure the instability. It can, however, hide it: in a symmetric cluster the charge field may have no component along the soft mode, and the iteration then settles on the saddle point until rounding errors grow. For the equally charged triangle at $\alpha/r^3=0.45$, where the margin is −0.125, $\omega=0.5$ brings the residual below $10^{-11}$ in 30 steps. Convergence of an iteration is therefore no proof of stability either.

For small systems, choose a direct solution preceded by the eigenvalue test.

## Why a pair test does not clear a cluster

The largest eigenvalue of $K$ is the maximum of $x^{\mathsf T}Kx/x^{\mathsf T}x$. Restricting $x$ to two ions cannot raise this maximum, so

$$
\lambda_{\max}(K)\ge\frac{2\sqrt{\alpha_i\alpha_j}}{r_{ij}^3}\quad\text{for every pair}.
$$

A pair that fails condemns the cluster, but passing every pair test does not clear it. If all distances are multiplied by $s$, $K$ becomes $K/s^3$, so the cluster's onset lies at $s=\lambda_{\max}^{1/3}$.

Consider a square Cs₂I₂ model with alternating ions, sides of 3.6 Å and the same polarisabilities. Its margin is 0.712, so $\lambda_{\max}=0.288$ and the onset side is $3.6\times0.288^{1/3}=2.38$ Å. This is 19% longer than the 1.99 Å of the isolated Cs–I pair. The iodide pair across the diagonal would fail by itself only at a side of $13^{1/3}/\sqrt2=1.66$ Å. The earlier onset is a collective effect of the four ions.

The dipoles in the square, 0.24 e Å on Cs⁺ and 0.51 e Å on I⁻, are nevertheless smaller than in the molecule at 3.3 Å. The charge field is weaker: two neighbours and one opposite like charge give $(\sqrt2-\tfrac12)/3.6^2=0.071$ e/Å². The margin measures the softest possible response, not the size of the dipoles in a particular field.

## What damping changes

Thole's exponential damping replaces a point source by a smeared one with density proportional to $\exp(-ar^3/\sqrt{\alpha_1\alpha_2})$. With $x=ar^3/\sqrt{\alpha_1\alpha_2}$ (now a scalar), the fraction of charge inside $r$ is $\lambda_3=1-e^{-x}$, and the charge field becomes $\lambda_3q\mathbf d/r^3$. Differentiating as before adds a term from $d\lambda_3/dr=3xe^{-x}/r$:

$$
T=\frac{3\lambda_5\mathbf n\mathbf n^{\mathsf T}-\lambda_3}{r^3},\qquad
\lambda_5=\lambda_3-xe^{-x}=1-(1+x)e^{-x}.
$$

Since $\sqrt{\alpha_1\alpha_2}/r^3=a/x$, the pair eigenvalues of $K$ are $\pm a(1-e^{-x})/x$ across the bond and $\pm af(x)$ along it, where

$$
f(x)=\frac{2-(2+3x)e^{-x}}{x}.
$$

The first has magnitude at most $a$, because $1-e^{-x}\le x$. For the second, $f\ge-1$ requires $(2+x)e^x\ge2+3x$, which follows from $e^x\ge1+x$. The bound $f\le1$ requires $(2-x)e^x\le2+3x$. This is evident for $x\ge2$; for $0\le x<2$ it follows from $e^x\le(2+x)/(2-x)$, which holds because the logarithm of the right-hand side is $x+x^3/12+\dots$ with only positive terms. Hence every pair eigenvalue lies between $-a$ and $a$, and $a<1$ removes the pair catastrophe at all distances.

For the CsI parameters and $a=0.4$, the lowest margin found between 0.2 and 5 Å was 0.600, in line with the bound $1-a$. With $a=1.2$ it was −0.199, so damping that is too weak leaves an instability, here at distances below about 1.07 Å.

For $N$ ions the guarantee is weaker. Look at the ion with the largest part of an eigenvector: its $N-1$ neighbours can each contribute at most $a$, so $|\lambda|\le(N-1)a$. Stability is assured if $(N-1)a<1$; otherwise the eigenvalue test is still needed.

## Setting the model beside the real molecule

Caesium iodide is evaporated as a halide precursor for perovskite films, at a temperature taken here as roughly 800 K. The bond length and polarisabilities above are rough values of typical size. A restricted Hartree–Fock calculation with the def2-TZVP basis and effective core potentials gives 12.2 D at the same 3.3 Å; the larger def2-QZVPP basis lowers this by 0.15 D. The undamped model is 1.3 D, or 10%, below the def2-TZVP value. Damping with $a=0.4$ raises the model to 11.3 D and closes about a quarter of the gap; raising the iodide polarisability by 10% instead lowers it to 10.5 D. The choice of iodide value matters more than this. Hartree–Fock calculations on the separate ions in a weak field give about 2.3 Å³ for Cs⁺ and 9 Å³ for I⁻, the latter differing by 0.4 Å³ between two basis sets with diffuse functions. With these values the undamped model gives only about 9.4 D, so the 10% agreement depends on the smaller iodide value chosen here. Overlap, charge transfer, higher multipoles and nonlinear response to strong fields (the charges alone give 132 MV/cm at each ion) may also contribute to the difference; their effects were not separated. Hartree–Fock omits electron correlation and the basis is finite, so this is a comparison of two approximations.

The real bond also vibrates. The Hartree–Fock minimum lies at 3.46 Å, with a stiffness of about 44 N/m (a cubic through four points 0.15 Å apart gives 44.7 N/m, higher-order fits through six points give 43.8 to 44.0 N/m). The larger basis changes these by −0.01 Å and about +0.3 N/m; adding correlation at the MP2 level in the smaller basis moves them to about 3.38 Å and 49 N/m. At 800 K this gives a classical rms bond amplitude of $\sqrt{k_BT/k}=0.16$ Å. A displacement of that size from 3.3 Å changes the undamped model dipole by about 1.4 D, but the Hartree–Fock dipole by only 0.9 D, so the model overstates the sensitivity to bond length. These are fluctuations: in the model, harmonic motion centred at 3.3 Å shifts the mean dipole by less than 0.1 D. The classical estimate is reasonable because the vibrational quantum is 0.19 of $k_BT$. The onset lies 8.3 such amplitudes below 3.3 Å. This places it far outside ordinary harmonic motion, but it is not a collision probability.

## Choosing the settings

- Compute the margin before accepting dipoles, and repeat the test whenever the geometry changes. The margin can fall even when no two ions move closer together, for example when a bent chain straightens.
- If plain iteration diverges, check the margin first. Reduce the step if it is positive; change the geometry or the model if it is not.
- Use damping when close contacts can occur, and keep the damping parameter with the polarisabilities it was fitted with, since both change the dipoles.
- Treat a small positive margin as a warning about the point-dipole model, not as a prediction that the material becomes ferroelectric or collapses.

Most of the values quoted here can be compared with the numerical output that follows.

## Computed values

```
bond length r = 3.30 A; temperature = 800 K
polarisability volumes: Cs+ 2.40, I- 6.50 A^3
product of volumes = 15.600 A^6; r^6/4 = 322.87 A^6
g = 4 alpha1 alpha2 / r^6 = 0.04832; sqrt(g) = 0.21981
charge field at each ion = 0.09183 e/A^2
same field = 132.2 MV/cm
induced dipoles: Cs+ 0.3153, I- 0.7110 e A
lowest eigenvalue of M, pair = 0.78019
Coulomb constant = 14.3996 eV A/e^2; 1 e A = 4.8032 D
induction energy = -0.6785 eV
dipole of bare charges = 15.851 D
net dipole, undamped model = 10.921 D
pair onset r_c = 1.9916 A = 0.19916 nm
pair onset from explicit charges = 1.9916 A
transverse onset = 1.5807 A
scan: r (A), lowest eigenvalue, Cs+ dipole (e A), I- dipole (e A)
  3.30  +0.78019  +0.3153  +0.7110
  2.60  +0.55056  +0.7740  +1.5340
  2.20  +0.25814  +2.4492  +4.3332
  2.05  +0.08308  +8.9969  +15.1227
  1.95  -0.06534  -12.8769  -20.8668
triangle stability limit alpha/r^3 = 0.4000
triangle iteration limit alpha/r^3 = 0.2857
triangle test value alpha/r^3 = 0.33
square Cs2I2 side = 3.60 A; lowest eigenvalue = 0.71184
square dipole sizes: Cs+ 0.2391, I- 0.5084 e A
square onset side = 2.3778 A
Thole parameter a = 0.40; lowest eigenvalue in scan = 0.6002
lowest eigenvalue in scan for a = 1.2: -0.1985
net dipole with Thole damping = 11.256 D
net dipole with I- volume raised 10% = 10.512 D
Hartree-Fock dipole at model bond = 12.189 D
model minus Hartree-Fock dipole = -1.267 D (-10.4%)
Hartree-Fock equilibrium bond = 3.461 A
Hartree-Fock bond stiffness = 44.7 N/m
harmonic wavenumber = 108.1 cm^-1
vibration quantum / kT = 0.194
rms thermal bond amplitude = 0.157 A
net dipole change for one rms amplitude = 1.420 D
distance to onset / rms amplitude = 8.3
```
